# The U/4 error of spin-restricted mean-field theory for neutral defects: a program that tests the result

```python
"""
Result under test: for one localised level, H = eps*(n_up+n_dn) + U*n_up*n_dn,
holding one electron, spin-restricted mean-field theory (equal spin
occupations) gives an energy, hence a neutral formation energy, U/4 too high.
eps: level energy above the valence edge; U: repulsion at fixed nuclei;
N: electrons in the level; charge q = 1-N; Q: lattice displacement;
g, K: lattice coupling and stiffness; R = g^2/(2K): relaxation energy at N=1;
C: formation energy of the empty level at Fermi energy zero;
V: coupling to host orbitals; t: coupling between two defects.
Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar


def annihilators(count):
    """Jordan-Wigner matrices; spin orbital index = 2*site + spin."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign, one = np.diag([1.0, -1.0]), np.eye(2)
    result = []
    for p in range(count):
        matrix = np.eye(1)
        for k in range(count):
            factor = sign if k < p else lower if k == p else one
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


def hamiltonian(h, repulsion, c):
    """One-body matrix h for each spin plus on-site repulsions."""
    H = np.zeros_like(c[0])
    for i in range(len(h)):
        for j in range(len(h)):
            for s in (0, 1):
                H = H + h[i, j] * c[2*i+s].T @ c[2*j+s]
        up, dn = c[2*i].T @ c[2*i], c[2*i+1].T @ c[2*i+1]
        H = H + repulsion[i] * up @ dn
    return H


def sector_energies(H, c, electrons):
    number = np.diag(sum(a.T @ a for a in c))
    keep = np.where(np.abs(number - electrons) < 1e-9)[0]
    return np.linalg.eigvalsh(H[np.ix_(keep, keep)])


def gaussian_state(kernel, c):
    """Mean-field density operator exp(-sum kernel_ij c_i^+ c_j)/Z."""
    G = sum(kernel[i, j] * c[i].T @ c[j]
            for i in range(len(c)) for j in range(len(c)))
    w, v = np.linalg.eigh(G)
    p = np.exp(-(w - w.min()))
    return (v * (p / p.sum())) @ v.conj().T


def average(rho, operator):
    return float(np.real(np.trace(rho @ operator)))


eps, U, g, K, C, gap = 0.4, 0.7, 1.0, 5.0, 2.0, 1.1
K_soft = 2.5
site = annihilators(2)
H_site = hamiltonian(np.array([[eps]]), [U], site)
n_up, n_dn = site[0].T @ site[0], site[1].T @ site[1]

# Exact energies of the isolated level.
exact = [sector_energies(H_site, site, N) for N in (0, 1, 2)]
assert np.allclose(exact[0], [0.0])
assert np.allclose(exact[1], [eps, eps])
assert np.allclose(exact[2], [2*eps + U])

# Restricted state at one electron: energy and weights of configurations.
rho_half = gaussian_state(np.zeros((2, 2)), site)
E_restricted = average(rho_half, H_site)
error = E_restricted - exact[1][0]
assert abs(error - U/4) < 1e-12
w_double = average(rho_half, n_up @ n_dn)
w_empty = average(rho_half, (np.eye(4) - n_up) @ (np.eye(4) - n_dn))
w_single = 1 - w_double - w_empty
assert np.allclose([w_empty, w_single, w_double], [0.25, 0.5, 0.25])

# Any spin polarisation, in a general direction, at one electron.
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1.0 + 0j, -1.0])]
direction = np.array([0.3, -0.8, 0.5])
polarisation_rows = []
for strength in (0.0, 0.7, 2.0, 60.0):
    kernel = strength * sum(d * s for d, s in zip(direction, pauli))
    rho = gaussian_state(kernel, site)
    assert abs(average(rho, n_up + n_dn) - 1) < 1e-10
    m = np.array([average(rho, sum(s[i, j] * site[i].T @ site[j]
                  for i in (0, 1) for j in (0, 1))) for s in pauli])
    energy = average(rho, H_site)
    assert abs(energy - (eps + U*(1 - m @ m)/4)) < 1e-10
    polarisation_rows.append((np.linalg.norm(m), energy))
assert abs(polarisation_rows[-1][1] - exact[1][0]) < 1e-10


def restricted_site(N, H):
    n = min(max(N/2, 1e-17), 1 - 1e-16)
    k = np.log((1 - n)/n)
    return average(gaussian_state(k*np.eye(2), site), H)


# Restricted energy and level for general electron number.
for N in (0.0, 0.4, 1.0, 1.7, 2.0):
    assert abs(restricted_site(N, H_site) - (eps*N + U*N*N/4)) < 1e-10
step = 1e-4
level = (restricted_site(1+step, H_site)
         - restricted_site(1-step, H_site)) / (2*step)
assert abs(level - (eps + U/2)) < 1e-7


def relaxed(N, stiffness, restricted):
    """Minimum over the lattice displacement: energy and displacement."""
    def energy(Q):
        H = hamiltonian(np.array([[eps - g*Q]]), [U], site)
        value = (restricted_site(N, H) if restricted
                 else sector_energies(H, site, N)[0])
        return value + stiffness*Q*Q/2
    best = minimize_scalar(energy, bracket=(-0.5, 0.6))
    return best.fun, best.x


def levels(stiffness, restricted):
    E = [relaxed(N, stiffness, restricted)[0] for N in (0, 1, 2)]
    return E, E[1] - E[0], E[2] - E[1]


R, R_soft = g*g/(2*K), g*g/(2*K_soft)
E_ex, plus_ex, minus_ex = levels(K, False)
E_re, plus_re, minus_re = levels(K, True)
Q_ex, Q_re = relaxed(1, K, False)[1], relaxed(1, K, True)[1]
assert abs(Q_ex - g/K) < 1e-5 and abs(Q_re - g/K) < 1e-5
assert abs(E_re[1] - E_ex[1] - U/4) < 1e-8
assert np.allclose([E_re[0], E_re[2]], [E_ex[0], E_ex[2]], atol=1e-8)
assert np.allclose([plus_ex, minus_ex], [eps - R, eps + U - 3*R], atol=1e-8)
assert np.allclose([plus_re - plus_ex, minus_re - minus_ex],
                   [U/4, -U/4], atol=1e-8)

# Width of the neutral window, from a scan of the Fermi energy.
fermi = np.linspace(0, gap, 11001)
widths = []
for E in (E_ex, E_re):
    lines = np.array([C + E[N] + (1 - N)*fermi for N in (0, 1, 2)])
    widths.append(np.sum(np.argmin(lines, axis=0) == 1)*(fermi[1]-fermi[0]))
# Tolerance: two steps of the Fermi-energy grid.
assert np.allclose(widths, [U - 2*R, U/2 - 2*R], atol=2.1e-4)

# Softer lattice: the restricted theory gives a false negative U.
_, sp_ex, sm_ex = levels(K_soft, False)
_, sp_re, sm_re = levels(K_soft, True)
soft_ex, soft_re = sm_ex - sp_ex, sm_re - sp_re
assert abs(soft_ex - (U - 2*R_soft)) < 1e-7
assert abs(soft_re - (U/2 - 2*R_soft)) < 1e-7
assert U/4 < R_soft < U/2 and soft_ex > 0 > soft_re

# Coupling to one filled and one empty host orbital.
host_v, host_c = -3.0, 4.0
cluster = annihilators(6)


def hybrid_error(V):
    h = np.array([[eps, V, V], [V, host_v, 0.0], [V, 0.0, host_c]])
    H = hamiltonian(h, [U, 0, 0], cluster)
    E_exact = sector_energies(H, cluster, 3)[0]
    n = 0.5
    for _ in range(500):
        fock = h.copy()
        fock[0, 0] += U*n
        orbitals = np.linalg.eigh(fock)[1]
        gamma = (orbitals * np.array([1.0, 0.5, 0.0])) @ orbitals.T
        change, n = abs(gamma[0, 0] - n), gamma[0, 0]
        if change < 1e-14:
            break
    assert change < 1e-12
    return 2*np.trace(gamma @ h) + U*n*n - E_exact, 2*n


def hybrid_slope():
    return (1/(host_c-eps) - 1/(host_c-eps-U/2)
            + 1/(eps+U-host_v) - 1/(eps+U/2-host_v))


assert abs(hybrid_error(0.0)[0] - U/4) < 1e-10
V_test = 0.05
ratio = (hybrid_error(V_test)[0] - U/4) / (V_test**2 * hybrid_slope())
# Tolerance: terms of fourth order in the coupling.
assert abs(ratio - 1) < 0.01
hybrid_rows = [(V,) + hybrid_error(V) for V in (0.5, 1.0)]
assert hybrid_rows[1][1] < hybrid_rows[0][1] < U/4

# Two coupled defects: restricted two-electron determinant against exact.
pair = annihilators(4)
vacuum = np.zeros(16)
vacuum[0] = 1.0


def pair_error(t):
    H = hamiltonian(np.array([[eps, -t], [-t, eps]]), [U, U], pair)

    def determinant_energy(angle):
        x, y = np.cos(angle), np.sin(angle)
        create_up = x*pair[0].T + y*pair[2].T
        create_dn = x*pair[1].T + y*pair[3].T
        state = create_up @ create_dn @ vacuum
        return state @ H @ state
    best = minimize_scalar(determinant_energy, bounds=(0, np.pi/2),
                           method="bounded", options={"xatol": 1e-9})
    return (best.fun - sector_energies(H, pair, 2)[0]) / 2


for t in (0.0, 0.02, 0.1, 0.3):
    assert abs(pair_error(t) - (np.sqrt(U*U + 16*t*t)/4 - t)) < 1e-8
t_image = 0.02

# Spin entropy and effect on an equilibrium concentration.
T = 1000.0
kT = const.k*T/const.e
free = eps - kT*np.log(np.sum(np.exp(-(exact[1] - eps)/kT)))
spin_term = free - exact[1][0]
assert abs(spin_term + kT*np.log(2)) < 1e-12
reduction = np.exp((E_re[1] - E_ex[1])/kT)
hartree = const.physical_constants["Hartree energy in eV"][0]

print(f"Level energy eps = {eps:.3f} eV")
print(f"Repulsion U = {U:.3f} eV")
print(f"Lattice coupling g = {g:.2f} eV/angstrom")
print(f"Lattice stiffness K = {K:.2f} eV/angstrom^2")
print(f"Formation offset C = {C:.3f} eV; host gap = {gap:.2f} eV")
print(f"Exact energy, one electron, fixed lattice = {exact[1][0]:.4f} eV")
print(f"Restricted energy, same case = {E_restricted:.4f} eV")
print(f"Restricted error = {error:.4f} eV = {error/hartree:.6f} hartree")
print(f"Weight empty = {w_empty:.3f}, single = {w_single:.3f}, "
      f"double = {w_double:.3f} (no unit)")
for m_size, energy in polarisation_rows:
    print(f"Polarisation {m_size:.4f} (no unit): energy = {energy:.4f} eV")
print(f"Restricted level at one electron = {level:.4f} eV")
print(f"Relaxation energy R = {R:.4f} eV")
print(f"Neutral displacement: exact {Q_ex:.4f}, "
      f"restricted {Q_re:.4f} angstrom")
print(f"Neutral formation energy, exact = {C+E_ex[1]:.4f} eV")
print(f"Neutral formation energy, restricted = {C+E_re[1]:.4f} eV")
print(f"Level (+/0): exact {plus_ex:.4f}, restricted {plus_re:.4f} eV")
print(f"Level (0/-): exact {minus_ex:.4f}, restricted {minus_re:.4f} eV")
print(f"Level spacing: exact {minus_ex-plus_ex:.4f}, "
      f"restricted {minus_re-plus_re:.4f} eV")
print(f"Softer lattice: K = {K_soft:.2f} eV/angstrom^2, "
      f"R = {R_soft:.4f} eV")
print(f"Softer lattice spacing: exact {soft_ex:.4f}, "
      f"restricted {soft_re:.4f} eV")
print(f"Host orbitals: filled {host_v:.2f}, empty {host_c:.2f} eV")
for V, value, occupation in hybrid_rows:
    print(f"Host coupling V = {V:.2f} eV: error = {value:.4f} eV, "
          f"restricted site occupation = {occupation:.4f} electrons")
print(f"Second-order change at V = 0.50 eV: {0.25*hybrid_slope():.4f} eV")
print(f"Defect coupling t = {t_image:.3f} eV: "
      f"error per defect = {pair_error(t_image):.4f} eV")
print(f"Temperature = {T:.0f} K; thermal energy kT = {kT:.4f} eV")
print(f"Spin-entropy term in free energy = {spin_term:.4f} eV")
print(f"Neutral concentration too low by factor {reduction:.2f} (no unit)")
print("PASS")
```

It prints:

```
Level energy eps = 0.400 eV
Repulsion U = 0.700 eV
Lattice coupling g = 1.00 eV/angstrom
Lattice stiffness K = 5.00 eV/angstrom^2
Formation offset C = 2.000 eV; host gap = 1.10 eV
Exact energy, one electron, fixed lattice = 0.4000 eV
Restricted energy, same case = 0.5750 eV
Restricted error = 0.1750 eV = 0.006431 hartree
Weight empty = 0.250, single = 0.500, double = 0.250 (no unit)
Polarisation 0.0000 (no unit): energy = 0.5750 eV
Polarisation 0.3333 (no unit): energy = 0.5556 eV
Polarisation 0.7573 (no unit): energy = 0.4746 eV
Polarisation 1.0000 (no unit): energy = 0.4000 eV
Restricted level at one electron = 0.7500 eV
Relaxation energy R = 0.1000 eV
Neutral displacement: exact 0.2000, restricted 0.2000 angstrom
Neutral formation energy, exact = 2.3000 eV
Neutral formation energy, restricted = 2.4750 eV
Level (+/0): exact 0.3000, restricted 0.4750 eV
Level (0/-): exact 0.8000, restricted 0.6250 eV
Level spacing: exact 0.5000, restricted 0.1500 eV
Softer lattice: K = 2.50 eV/angstrom^2, R = 0.2000 eV
Softer lattice spacing: exact 0.3000, restricted -0.0500 eV
Host orbitals: filled -3.00, empty 4.00 eV
Host coupling V = 0.50 eV: error = 0.1625 eV, restricted site occupation = 0.9947 electrons
Host coupling V = 1.00 eV: error = 0.1321 eV, restricted site occupation = 0.9837 electrons
Second-order change at V = 0.50 eV: -0.0132 eV
Defect coupling t = 0.020 eV: error per defect = 0.1561 eV
Temperature = 1000 K; thermal energy kT = 0.0862 eV
Spin-entropy term in free energy = -0.0597 eV
Neutral concentration too low by factor 7.62 (no unit)
PASS
```
